# Axial dispersion in a short catalyst bed: a guided derivation

A hydrogen process gas carries a trace of ethylene into a packed catalyst bed, where C₂H₄ + H₂ → C₂H₆. The rate constant is to be obtained from the exit conversion. If the gas also mixes along the flow direction, the plug-flow formula returns a wrong rate constant. This guide derives the conversion with mixing, the spread of residence times, and the bed length that keeps the error in the rate constant below a chosen limit.

At each **Predict** prompt, cover the lines below it and write down your answer first.

## 1. Premises and conventions

1. The bed is isothermal and in steady state, and concentrations vary along its axis $x$ alone, from $x=0$ to $x=L$.
2. Ethylene is so dilute that the gas velocity $u$ and the hydrogen concentration are constant. Here $u$ is the interstitial velocity, that is, the velocity in the voids.
3. Mixing along the axis is described by a constant dispersion coefficient $D$. The flux per unit void area is $uC-D\,dC/dx$, where $C$ is the ethylene concentration in the voids.
4. Ethylene is consumed at the rate $kC^n$ per unit void volume, with $n>0$. Sections 2 to 5 take $n=1$; Section 6 treats general $n$.
5. The lines before and after the bed have no dispersion. The feed concentration is $C_0$, and $C$ is continuous at the exit.

The scaled variables are

$$c=\frac{C}{C_0},\qquad z=\frac{x}{L},\qquad \mathrm{Pe}=\frac{uL}{D},\qquad \mathrm{Da}=\frac{kC_0^{\,n-1}L}{u}.$$

A prime means $d/dz$. The conversion $X$ is defined by $c(1)=1-X$, and it lies between 0 and 1.

**Predict.** What does the balance over a thin slice look like in these variables?

The flux entering a slice minus the flux leaving it equals the consumption inside, so $-\frac{d}{dx}\left(uC-D\frac{dC}{dx}\right)=kC^n$. Multiplying by $L/(uC_0)$ gives

$$\frac{1}{\mathrm{Pe}}\,c''-c'-\mathrm{Da}\,c^n=0. \tag{1}$$

**Predict.** Is the concentration just inside the inlet equal to the feed concentration?

It is the flux that must match there, because no material accumulates in the inlet plane. The line delivers $uC_0$ per unit void area of the bed, and the bed carries away $uC-D\,dC/dx$. Hence

$$1=c(0)-\frac{1}{\mathrm{Pe}}\,c'(0). \tag{2}$$

Since $c$ falls along a bed that consumes ethylene, $c'(0)<0$ and $c(0)<1$: the concentration jumps down at the inlet.

At the exit, matching the fluxes gives $c(1)-c'(1)/\mathrm{Pe}=c_{\text{line}}$. Continuity of concentration gives $c(1)=c_{\text{line}}$. Subtracting the two leaves

$$c'(1)=0. \tag{3}$$

Equations (2) and (3) are the Danckwerts conditions.

## 2. Solving the first-order problem

For $n=1$, equation (1) is linear with constant coefficients. The trial function $e^{rz}$ gives $r^2-\mathrm{Pe}\,r-\mathrm{Pe}\,\mathrm{Da}=0$, with roots

$$r_\pm=\frac{\mathrm{Pe}}{2}(1\pm a),\qquad a=\sqrt{1+\frac{4\,\mathrm{Da}}{\mathrm{Pe}}}.$$

Write $c=Ae^{r_+z}+Be^{r_-z}$.

**Predict.** What do the two boundary conditions say about $A$ and $B$?

Because $1-r_\pm/\mathrm{Pe}=(1\mp a)/2$, condition (2) becomes

$$A(1-a)+B(1+a)=2.$$

Condition (3), divided by $\mathrm{Pe}/2$, becomes

$$A(1+a)e^{r_+}+B(1-a)e^{r_-}=0.$$

Since $r_--r_+=-a\,\mathrm{Pe}$, the second relation gives

$$A=-B\,\frac{1-a}{1+a}\,e^{-a\mathrm{Pe}}.$$

Insert this into the first relation and multiply by $1+a$:

$$B=\frac{2(1+a)}{\Delta},\qquad A=-\frac{2(1-a)e^{-a\mathrm{Pe}}}{\Delta},\qquad \Delta=(1+a)^2-(1-a)^2e^{-a\mathrm{Pe}}.$$

The profile is therefore

$$c(z)=\frac{2e^{r_-z}}{\Delta}\left[(1+a)-(1-a)e^{-a\mathrm{Pe}(1-z)}\right]. \tag{4}$$

For $\mathrm{Da}>0$ we have $a>1$, so both terms in the bracket are positive. Also $\Delta>0$, because $(1+a)^2>(1-a)^2$. The concentration is thus positive throughout the bed.

**Predict.** Set $z=1$. What becomes of the bracket?

It reduces to $(1+a)-(1-a)=2a$, so $c(1)=4a\,e^{r_-}/\Delta$. Multiplying numerator and denominator by $e^{a\mathrm{Pe}/2}$ gives

$$\boxed{\,1-X=\frac{4a\,e^{\mathrm{Pe}/2}}{(1+a)^2e^{a\mathrm{Pe}/2}-(1-a)^2e^{-a\mathrm{Pe}/2}}\,} \tag{5}$$

### A check at strong mixing

**Predict.** Which reactor should appear as $\mathrm{Pe}\to0$ at fixed $\mathrm{Da}$?

Put $y=a\,\mathrm{Pe}/2$. As $\mathrm{Pe}\to0$, $a^2\mathrm{Pe}\to4\,\mathrm{Da}$, so $a$ grows while $y$ tends to zero. The denominator of (5) is

$$2(1+a^2)\sinh y+4a\cosh y.$$

Divide it by $4a$. The second term tends to 1. The first tends to the limit of $(1+a^2)y/(2a)=(1+a^2)\mathrm{Pe}/4$, which is $\mathrm{Da}$. Hence $1-X\to1/(1+\mathrm{Da})$, the result for a stirred tank.

## 3. The spread of residence times

Now inject a short pulse of an inert tracer. Let $\theta=tu/L$ be the scaled time, and let $E(\theta)$ be the distribution of exit times for a pulse of unit amount. Inside the bed the tracer obeys

$$\frac{\partial c}{\partial\theta}=\frac{1}{\mathrm{Pe}}\,c''-c',$$

with an inlet flux equal to the pulse, zero slope at the exit, and no tracer in the bed at the start.

**Predict.** Take the Laplace transform in $\theta$ with variable $s$. Where have you seen the resulting problem?

The time derivative becomes $s\hat c$, and the unit pulse becomes 1. The transformed problem is (1) to (3) with $n=1$ and $\mathrm{Da}$ replaced by $s$. The right side of (5), with $s$ in place of $\mathrm{Da}$, is therefore the transform of $E$:

$$\hat E(s)=\int_0^\infty E(\theta)e^{-s\theta}\,d\theta=1-\langle\theta\rangle s+\tfrac12\langle\theta^2\rangle s^2-\dots \tag{6}$$

This allows the moments to be found from a power series in $s$, without differentiating (5). Write $\hat c=1+s\,c_1(z)+s^2c_2(z)+\dots$. The leading term is 1 because a constant satisfies the problem at $s=0$.

At first order in $s$,

$$\frac{1}{\mathrm{Pe}}\,c_1''-c_1'=1,\qquad c_1(0)=\frac{c_1'(0)}{\mathrm{Pe}},\qquad c_1'(1)=0.$$

This is a first-order equation for the slope. Its solution that vanishes at the exit is $c_1'=-1+e^{-\mathrm{Pe}(1-z)}$. Integrating and using the inlet condition gives

$$c_1=-z-\frac{1}{\mathrm{Pe}}+\frac{e^{-\mathrm{Pe}(1-z)}}{\mathrm{Pe}}.$$

At the exit $c_1(1)=-1$, so (6) gives $\langle\theta\rangle=1$. The mean residence time is $L/u$, whatever the value of $\mathrm{Pe}$.

**Predict.** Is it necessary to solve for $c_2$?

It is not. Integrating the transformed balance over the whole bed equates the loss of flux to $s$ times the content:

$$1-\hat c(1)=s\int_0^1\hat c\,dz.$$

The $s^2$ term of $\hat c(1)$ is therefore

$$-\int_0^1c_1\,dz=\frac12+\frac{1}{\mathrm{Pe}}-\frac{1-e^{-\mathrm{Pe}}}{\mathrm{Pe}^2}.$$

By (6) this equals $\langle\theta^2\rangle/2$. Doubling it and subtracting $\langle\theta\rangle^2=1$ gives the reduced variance, which is the variance of the residence time divided by the square of its mean:

$$\boxed{\,\sigma^2=\frac{2}{\mathrm{Pe}}-\frac{2}{\mathrm{Pe}^2}\left(1-e^{-\mathrm{Pe}}\right)\,} \tag{7}$$

## 4. Weak mixing: the exit concentration

Let $\mathrm{Pe}$ become large at fixed $\mathrm{Da}$, still with $n=1$. The notation $O(\mathrm{Pe}^{-2})$ stands for terms bounded by a constant times $\mathrm{Pe}^{-2}$.

**Predict.** Which part of (5) drops out first?

The term with $e^{-a\mathrm{Pe}}$ in $\Delta$ falls faster than any power of $1/\mathrm{Pe}$. What remains is

$$1-X\simeq\frac{4a}{(1+a)^2}\,e^{\mathrm{Pe}(1-a)/2}.$$

With $q=\mathrm{Da}/\mathrm{Pe}$, the square root expands as $a=1+2q-2q^2+O(q^3)$. The exponent becomes

$$\frac{\mathrm{Pe}}{2}(1-a)=-\mathrm{Da}+\frac{\mathrm{Da}^2}{\mathrm{Pe}}+O(\mathrm{Pe}^{-2}).$$

The prefactor is

$$\frac{4a}{(1+a)^2}=1-\left(\frac{a-1}{a+1}\right)^2=1+O(\mathrm{Pe}^{-2}).$$

Plug flow obeys $c'=-\mathrm{Da}\,c$ with $c(0)=1$, so its exit value is $e^{-\mathrm{Da}}$. Therefore

$$\boxed{\,\frac{C}{C_{\text{plug}}}=1+\frac{\mathrm{Da}^2}{\mathrm{Pe}}+O(\mathrm{Pe}^{-2})\,} \tag{8}$$

Both concentrations are taken at the exit, for the same bed and the same rate constant.

## 5. From concentration error to rate-constant error

A kinetic measurement runs the other way: $X$ is read, and $k$ is inferred.

**Predict.** If the exit concentration is off by the fraction $\mathrm{Da}^2/\mathrm{Pe}$, is the inferred $k$ off by the same fraction?

It is not. Define $\Lambda=\ln\frac{1}{1-X}$. A plug-flow reading of the data assigns the value $\mathrm{Da}_{\text{p}}=\Lambda$. Taking the logarithm of (8) gives

$$\Lambda=\mathrm{Da}-\frac{\mathrm{Da}^2}{\mathrm{Pe}}+O(\mathrm{Pe}^{-2}).$$

Since $k$ is proportional to $\mathrm{Da}$ for a given bed and flow, the fraction by which plug flow underestimates $k$ is

$$\delta=1-\frac{k_{\text{p}}}{k}=1-\frac{\Lambda}{\mathrm{Da}}=\frac{\mathrm{Da}}{\mathrm{Pe}}+O(\mathrm{Pe}^{-2})=\frac{\Lambda}{\mathrm{Pe}}+O(\mathrm{Pe}^{-2}). \tag{9}$$

One power of $\mathrm{Da}$ has gone, because a relative change of $k$ changes the logarithm of the concentration by $\mathrm{Da}$ times as much.

### A companion result for low conversion

A short bed may have a moderate $\mathrm{Pe}$. In that case, expand in small $\mathrm{Da}$ at fixed $\mathrm{Pe}$. From (6), with mean 1 and variance $\sigma^2$,

$$\Lambda=-\ln\hat E(\mathrm{Da})=\mathrm{Da}-\tfrac12\sigma^2\mathrm{Da}^2+O(\mathrm{Da}^3),$$

and hence

$$\delta=\tfrac12\sigma^2\Lambda+O(\Lambda^2). \tag{10}$$

**Predict.** Is the leading term of (10) larger or smaller than that of (9)?

Equation (7) gives $\sigma^2/2=1/\mathrm{Pe}-(1-e^{-\mathrm{Pe}})/\mathrm{Pe}^2$, which is less than $1/\mathrm{Pe}$. The leading term of (10) is therefore the smaller one. The two approach each other as $\mathrm{Pe}$ grows.

## 6. General order and the bed-length criterion

Now let $n$ be any positive order, and hold $X<1$ fixed while $\mathrm{Pe}$ becomes large. The profile is taken to be positive.

**Predict.** Which variable starts at exactly 1 and ends at exactly $1-X$?

It is the scaled flux $f=c-c'/\mathrm{Pe}$. Condition (2) says $f(0)=1$, and condition (3) says $f(1)=c(1)=1-X$. Equation (1) becomes

$$f'=-\mathrm{Da}\,c^n. \tag{11}$$

To close this equation, $c$ has to be expressed through $f$, which requires the slope. Multiply (1) by $\mathrm{Pe}\,e^{-\mathrm{Pe}z}$, collect the derivative of $e^{-\mathrm{Pe}z}c'$, and integrate from $z$ to 1 using (3):

$$c'(z)=-\mathrm{Da}\int_z^1\mathrm{Pe}\,e^{-\mathrm{Pe}(v-z)}c(v)^n\,dv.$$

The slope is negative before the exit, so $c$ lies between $1-X$ and 1. Integrating (11) over the bed gives $X=\mathrm{Da}\int_0^1c^n\,dz\ge\mathrm{Da}(1-X)^n$, so $\mathrm{Da}$ stays bounded as $\mathrm{Pe}$ grows. The slope is then bounded as well. Integration by parts now gives

$$c'(z)=-\mathrm{Da}\left[c(z)^n-(1-X)^ne^{-\mathrm{Pe}(1-z)}\right]+O(\mathrm{Pe}^{-1}).$$

**Predict.** Does the exponential near the exit matter at first order in $1/\mathrm{Pe}$?

In $c=f+c'/\mathrm{Pe}$ it has size $1/\mathrm{Pe}$. Its integral over $z$ contributes one more factor of $1/\mathrm{Pe}$. Its effect on the integrated balance is therefore $O(\mathrm{Pe}^{-2})$, and it can be dropped at first order. What remains is $c=f-\mathrm{Da}\,f^n/\mathrm{Pe}$, and (11) becomes

$$f'=-\mathrm{Da}\,f^n\left[1-\frac{n\,\mathrm{Da}}{\mathrm{Pe}}f^{n-1}\right].$$

Separate the variables, expand the reciprocal of the bracket, and integrate from $f=1$ to $f=1-X$:

$$\mathrm{Da}=\int_{1-X}^1\frac{df}{f^n}+\frac{n\,\mathrm{Da}}{\mathrm{Pe}}\int_{1-X}^1\frac{df}{f}+O(\mathrm{Pe}^{-2}).$$

The first integral is the plug-flow value $\mathrm{Da}_{\text{p}}$ for order $n$, and the second is $\Lambda$. Hence

$$\delta=1-\frac{\mathrm{Da}_{\text{p}}}{\mathrm{Da}}=\frac{n}{\mathrm{Pe}}\ln\frac{1}{1-X}+O(\mathrm{Pe}^{-2}). \tag{12}$$

For $n=1$ this agrees with (9).

**Predict.** Require the leading term to stay below $1/20$. How does the particle size enter?

Let $d_p$ be the particle diameter, and define the particle-based number $\mathrm{Bo}=ud_p/D$. Then $\mathrm{Pe}=\mathrm{Bo}\,L/d_p$, and the requirement becomes the Mears criterion:

$$\boxed{\,\frac{L}{d_p}>\frac{20\,n}{\mathrm{Bo}}\ln\frac{1}{1-X}\,} \tag{13}$$

The factor 20 is the reciprocal of the tolerated relative error in the rate constant. It does not limit the relative error of the exit concentration, which for $n=1$ is $\mathrm{Da}^2/\mathrm{Pe}$ by (8).

## 7. Numerical illustration: five particle layers

Consider a model bed for trace ethylene in hydrogen. It has 5 particle layers, each taken as one particle diameter high. The assumed parameters are $d_p=$ 0.2 mm, $u=$ 5 cm/s and $D=$ 0.2 cm²/s. The reaction is assumed to be first order in ethylene, and the made-up reading is $X=$ 0.2.

The bed length is $L=$ 1.00 mm. The dimensionless groups are $\mathrm{Bo}=$ 0.500 and $\mathrm{Pe}=$ 2.50, and (7) gives $\sigma^2=$ 0.506.

**Predict.** Does the bed pass criterion (13)?

With $\Lambda=$ 0.223, the criterion asks for more than 8.93 layers, so five are too few. Turned around, (13) admits five layers for conversions below $1-e^{-\mathrm{Pe}/20}=$ 0.118.

**Predict.** Must the reading be discarded?

Within the model it need not be, because (5) holds at any positive $\mathrm{Pe}$. By (6), $1-X$ is the average of $e^{-\mathrm{Da}\,\theta}$ over the residence times, so it falls steadily as $\mathrm{Da}$ rises, and the reading fixes a single value of $\mathrm{Da}$. Solving (5) numerically gives $\mathrm{Da}=$ 0.236. The two rate constants follow from $k=\mathrm{Da}\,u/L$:

| Reading of the same conversion | $k$ in s⁻¹ |
|---|---|
| Plug flow, $\mathrm{Da}_{\text{p}}=\Lambda$ | 11.2 |
| Axial dispersion, equation (5) | 11.8 |

Plug flow underestimates the model's rate constant by 5.42 %. The leading term of (9) predicts 8.93 %, and that of the low-conversion result (10) predicts 5.65 %. The error exceeds the tolerated fraction $1/20$, in agreement with the verdict of (13), but it is smaller than the large-$\mathrm{Pe}$ estimate behind that criterion. For this model bed, equation (5) therefore supplies the rate constant.